# A Flat Wafer Can Carry Highly Stressed Films: verification in Python

```python
# Result under test: a wafer can be flat although its two films are highly stressed.
# Thin-film law: K = 6*sum(sigma_i*h_i)/(M_s*h_s**2).
# Exact flatness: sum(sigma_i*h_i*(z_i - z_c)) = 0, z_c = modulus-weighted centroid.
# K: curvature (positive: edges rise towards the films); h: layer thickness;
# M: biaxial modulus; sigma = M*e: stress of a film on a flat, unstrained wafer;
# e: misfit strain; z: height above the wafer mid-plane. Layer 0 is the wafer.
# SI units inside, except in the finite-element disc (GPa, wafer thickness = 1).
import numpy as np
import sympy as sp
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def layer_geometry(h):
    edges = np.concatenate(([0.0], np.cumsum(h))) - h[0] / 2
    return edges, (edges[1:] + edges[:-1]) / 2


def laminate(h, M, e):
    """Curvature and mid-layer stresses from force and moment balance."""
    h, M, e = (np.array(x, dtype=float) for x in (h, M, e))
    edges, mid = layer_geometry(h)
    A, B = np.sum(M * h), np.sum(M * h * mid)
    D = np.sum(M * (edges[1:]**3 - edges[:-1]**3) / 3)
    N, P = np.sum(M * e * h), np.sum(M * e * h * mid)
    K = (A * P - B * N) / (A * D - B**2)
    eps0 = (B * K - N) / A
    return K, M * (eps0 - K * mid + e), eps0


def flat_partner_stress(h, M, sigma1):
    """Stress of film 2 that makes the wafer exactly flat."""
    h, M = np.array(h, dtype=float), np.array(M, dtype=float)
    mid = layer_geometry(h)[1]
    centroid = np.sum(M * h * mid) / np.sum(M * h)
    return -sigma1 * h[1] * (mid[1] - centroid) / (h[2] * (mid[2] - centroid))


def stoney(h, M, sigma1, sigma2):
    return 6 * (sigma1 * h[1] + sigma2 * h[2]) / (M[0] * h[0]**2)


def strain_matrix(xi, eta, r_left, dr, dz):
    """Axisymmetric strains (rr, tt, zz, rz) of a nine-node element."""
    def shape(s):
        return (np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2]),
                np.array([s - 0.5, -2 * s, s + 0.5]))
    fr, gr = shape(xi)
    fz, gz = shape(eta)
    r = r_left + dr * (1 + xi) / 2
    along_r = np.outer(gr, fz).ravel() * 2 / dr
    along_z = np.outer(fr, gz).ravel() * 2 / dz
    b = np.zeros((4, 18))
    b[0, 0::2] = along_r
    b[1, 0::2] = np.outer(fr, fz).ravel() / r
    b[2, 1::2] = along_z
    b[3, 0::2], b[3, 1::2] = along_z, along_r
    return b, r


def elastic_disc(h, M, e, radius=40.0, nu=0.3):
    """Finite-element disc: curvature, element centres, radial film stresses."""
    r_edges = np.concatenate((np.linspace(0, radius - 3, 9),
                              np.linspace(radius - 3, radius, 25)[1:]))
    z_edges = np.concatenate((np.linspace(0, h[0], 4),
                              h[0] + np.cumsum(h[1:])))
    layer_of = [0, 0, 0, 1, 2]
    nr, nz = len(r_edges) - 1, len(z_edges) - 1
    nodes_z = 2 * nz + 1
    size = 2 * (2 * nr + 1) * nodes_z
    points, weights = np.polynomial.legendre.leggauss(3)
    rows, cols, values, load = [], [], [], np.zeros(size)
    records = []
    for i in range(nr):
        for j in range(nz):
            layer = layer_of[j]
            young = M[layer] * (1 - nu)
            lam = young * nu / ((1 + nu) * (1 - 2 * nu))
            mu = young / (2 * (1 + nu))
            C = np.zeros((4, 4))
            C[:3, :3] = lam
            C += np.diag([2 * mu, 2 * mu, 2 * mu, mu])
            initial = np.array([e[layer], e[layer], 0, 0])
            dr = r_edges[i + 1] - r_edges[i]
            dz = z_edges[j + 1] - z_edges[j]
            nodes = [(2 * i + a) * nodes_z + 2 * j + b
                     for a in range(3) for b in range(3)]
            dofs = np.array([[2 * n, 2 * n + 1] for n in nodes]).ravel()
            stiffness = np.zeros((18, 18))
            for x, wx in zip(points, weights):
                for y, wy in zip(points, weights):
                    b, r = strain_matrix(x, y, r_edges[i], dr, dz)
                    volume = wx * wy * r * dr * dz / 4
                    stiffness += b.T @ C @ b * volume
                    load[dofs] -= b.T @ C @ initial * volume
            rows.extend(np.repeat(dofs, 18))
            cols.extend(np.tile(dofs, 18))
            values.extend(stiffness.ravel())
            if layer > 0:
                records.append((layer, i, dr, dz, dofs, C, initial))
    matrix = coo_matrix((values, (rows, cols)), shape=(size, size)).tocsr()
    fixed = [2 * n for n in range(nodes_z)] + [1]
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[free] = spsolve(matrix[free][:, free].tocsc(), load[free])
    probe = 8
    r_probe = r_edges[probe // 2]
    K = 2 * (u[2 * probe * nodes_z + 1] - u[1]) / r_probe**2
    stress = np.zeros((2, nr))
    for layer, i, dr, dz, dofs, C, initial in records:
        b, _ = strain_matrix(0.0, 0.0, r_edges[i], dr, dz)
        stress[layer - 1, i] = (C @ (b @ u[dofs] + initial))[0]
    return K, (r_edges[1:] + r_edges[:-1]) / 2, stress


# Rough wafer constants of GaAs and round model parameters of the metal films
c11, c12, c44 = 119e9, 54e9, 59e9
density = 5300.0
wafer_radius = 0.050
h = np.array([600e-6, 400e-9, 100e-9])
M_wafer = c11 + c12 - 2 * c12**2 / c11
M = np.array([M_wafer, 150e9, 400e9])
sigma1, sigma2 = 300e6, -1200e6
expansion = np.array([6e-6, 17e-6, 5e-6])
heating = 50.0

# Biaxial modulus and energy density from the full cubic stiffness matrix
cubic = np.diag([c11 - c12] * 3 + [c44] * 3)
cubic[:3, :3] += c12
unit_stress = np.array([1.0, 1.0, 0, 0, 0, 0])
response = np.linalg.solve(cubic, unit_stress)
assert np.isclose(1 / response[0], M_wafer, rtol=1e-10)
assert np.isclose(0.5 * unit_stress @ response, 1 / M_wafer, rtol=1e-10)

# Laminate theory against the elastic disc, with films thick enough to matter
h_test = np.array([1.0, 0.08, 0.02])
M_test = M / 1e9
s1, s2 = sigma1 / 1e9, sigma2 / 1e9
s2_flat = flat_partner_stress(h_test, M_test, s1)
disc_results = []
for partner in (0.0, s2, s2_flat):
    misfit = np.array([0.0, s1, partner]) / M_test
    K_lam, stress_lam, _ = laminate(h_test, M_test, misfit)
    K_disc, centres, stress_disc = elastic_disc(h_test, M_test, misfit)
    disc_results.append((K_lam, K_disc))
    K_scale = disc_results[0][0]
    assert abs(K_disc - K_lam) < 4e-3 * K_scale
    assert np.allclose(stress_disc[:, 1], stress_lam[1:], rtol=3e-3, atol=1e-3)
    if partner == s2:
        near = np.argmin(abs(centres - (40.0 - 2.0)))
        recovery = stress_disc[:, near] / stress_disc[:, 1]
        disc_film_stress = stress_disc[:, 1]
assert np.all(abs(recovery - 1) < 0.02)
assert abs(disc_results[1][1]) > 0.05 * K_scale
assert abs(disc_results[2][1]) < 4e-3 * K_scale

# The real wafer: first film alone, then both films
K_one, stress_one, _ = laminate(h[:2], M[:2], [0, sigma1 / M[1]])
K_both, stress_both, eps_both = laminate(h, M, [0, sigma1 / M[1], sigma2 / M[2]])
K_one_stoney = stoney(h, M, sigma1, 0.0)
assert np.isclose(K_one, K_one_stoney, rtol=0.01)
product = sigma1 * h[1]
K_remainder = -6 * product * (h[1] + h[2]) / (M[0] * h[0]**3)
assert np.isclose(K_both, K_remainder, rtol=0.01)
swap = [0, 2, 1]
K_swapped = laminate(h[swap], M[swap], [0, sigma2 / M[2], sigma1 / M[1]])[0]
assert K_swapped > 0 and abs(K_swapped / K_both + 1) < 0.02
assert np.allclose(stress_both[1:], [sigma1, sigma2], rtol=1e-3)

sigma2_flat = flat_partner_stress(h, M, sigma1)
K_flat = laminate(h, M, [0, sigma1 / M[1], sigma2_flat / M[2]])[0]
assert abs(K_flat) < 1e-8 * K_one


def bow(K):
    return K * wafer_radius**2 / 2


# Same flat wafer, different hidden stress
family = []
for factor in (0.0, 0.5, 1.0):
    e_family = factor * np.array([0, sigma1 / M[1], sigma2 / M[2]])
    K_f, stress_f, _ = laminate(h, M, e_family)
    energy = np.sum(h[1:] * stress_f[1:]**2 / M[1:])
    family.append((factor, bow(K_f), energy))
assert np.isclose(family[2][2], 4 * family[1][2], rtol=1e-9)
film_energy = h[1:] * stress_both[1:]**2 / M[1:]

# Heating: free expansion of all three layers against the thin-film formula
K_heat, stress_heat, _ = laminate(h, M, -expansion * heating)
K_heat_thin = 6 * heating * np.sum(M[1:] * h[1:] * (expansion[0] - expansion[1:]))
K_heat_thin /= M[0] * h[0]**2
assert np.isclose(K_heat, K_heat_thin, rtol=0.01)
stress_hot = stress_both + stress_heat

# One percent excess thickness of the upper film at unchanged stress
h_error = h * np.array([1, 1, 1.01])
K_error = laminate(h_error, M, [0, sigma1 / M[1], sigma2 / M[2]])[0]

# Gravity sag of an edge-supported isotropic plate, checked in the plate equation
r, R, q, D, nu = sp.symbols('r R q D nu', positive=True)
sag = q / (64 * D) * (R**2 - r**2) * ((5 + nu) / (1 + nu) * R**2 - r**2)


def laplacian(f):
    return sp.diff(r * sp.diff(f, r), r) / r


assert sp.simplify(D * laplacian(laplacian(sag)) - q) == 0
edge_moment = sp.diff(sag, r, 2) + nu * sp.diff(sag, r) / r
assert sp.simplify(edge_moment.subs(r, R)) == 0
nu_wafer = c12 / (c11 + c12)
D_wafer = M[0] * h[0]**3 / (12 * (1 + nu_wafer))
sag_centre = float(sag.subs({r: 0, R: wafer_radius, nu: nu_wafer, D: D_wafer,
                             q: density * constants.g * h[0]}))

to_eV_A3 = 1e-30 / constants.e
print("INPUTS (wafer: rough GaAs values; films: model values)")
print(f"wafer c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"wafer diameter: {2e3*wafer_radius:.0f} mm; thickness: {h[0]*1e6:.0f} um")
print(f"wafer density: {density:.0f} kg/m^3")
print(f"film thicknesses, lower and upper: {h[1]*1e9:.0f}, {h[2]*1e9:.0f} nm")
print(f"film biaxial moduli: {M[1]/1e9:.0f}, {M[2]/1e9:.0f} GPa")
print(f"film misfit stresses: {sigma1/1e6:.0f}, {sigma2/1e6:.0f} MPa")
print("expansion of wafer, lower, upper: "
      + ", ".join(f"{a*1e6:.0f}" for a in expansion) + " ppm/K")
print("RESULTS")
print(f"wafer biaxial modulus: {M[0]/1e9:.1f} GPa")
print(f"stress-thickness products: {product:.1f}, {sigma2*h[2]:.1f} N/m")
print(f"curvature, lower film only, thin-film law: {K_one_stoney:.6f} 1/m")
print(f"curvature, lower film only, laminate: {K_one:.6f} 1/m")
print(f"radius of curvature, lower film only: {1/K_one:.1f} m")
print(f"bow, lower film only: {bow(K_one)*1e6:.2f} um")
print(f"curvature, both films, laminate: {K_both:.4e} 1/m")
print(f"curvature, both films, remainder formula: {K_remainder:.4e} 1/m")
print(f"bow, both films: {bow(K_both)*1e9:.2f} nm")
print(f"bow, layer order swapped: {bow(K_swapped)*1e9:.2f} nm")
print(f"bow change on adding upper film: {bow(K_both-K_one)*1e6:.2f} um")
print(f"final film stresses: {stress_both[1]/1e6:.3f}, {stress_both[2]/1e6:.3f} MPa")
print(f"final film stresses: {stress_both[1]*to_eV_A3:.5f}, "
      f"{stress_both[2]*to_eV_A3:.5f} eV/A^3")
print(f"film elastic strains: {100*stress_both[1]/M[1]:.3f}, "
      f"{100*stress_both[2]/M[2]:.3f} percent")
top_stress = M[0] * (eps_both - K_both * h[0] / 2)
print(f"wafer stress under the films: {top_stress/1e3:.3f} kPa")
print(f"upper stress for exact flatness: {sigma2_flat/1e6:.3f} MPa")
print(f"film energies: {film_energy[0]:.3f}, {film_energy[1]:.3f} J/m^2")
for factor, b, energy in family:
    print(f"stress factor {factor:.1f}: bow {b*1e9:.2f} nm, energy {energy:.3f} J/m^2")
print("NEGLECTED OR DISTURBING EFFECTS")
print(f"bow with upper film 1 percent thicker: {bow(K_error)*1e6:.3f} um")
print(f"bow change on heating by {heating:.0f} K: {bow(K_heat)*1e6:.2f} um")
print(f"film stresses after heating: {stress_hot[1]/1e6:.1f}, "
      f"{stress_hot[2]/1e6:.1f} MPa")
print(f"gravity sag, edge support, isotropic estimate: {sag_centre*1e6:.2f} um")
print(f"lower-film bow / wafer thickness: {bow(K_one)/h[0]:.4f}")
print("FINITE-ELEMENT DISC (wafer thickness 1, films 0.08 and 0.02)")
for name, (K_lam, K_disc) in zip(("lower film stressed", "products cancel",
                                  "exact flatness"), disc_results):
    print(f"{name}, K/K_ref laminate, disc: {K_lam/K_scale:.5f}, {K_disc/K_scale:.5f}")
print(f"disc film stresses, products cancel: {disc_film_stress[0]*1e3:.1f}, "
      f"{disc_film_stress[1]*1e3:.1f} MPa")
print("stress two wafer thicknesses from edge / interior: "
      f"{recovery[0]:.4f}, {recovery[1]:.4f}")
print("tests ok")
```

Printed output:

```
INPUTS (wafer: rough GaAs values; films: model values)
wafer c11, c12, c44: 119, 54, 59 GPa
wafer diameter: 100 mm; thickness: 600 um
wafer density: 5300 kg/m^3
film thicknesses, lower and upper: 400, 100 nm
film biaxial moduli: 150, 400 GPa
film misfit stresses: 300, -1200 MPa
expansion of wafer, lower, upper: 6, 17, 5 ppm/K
RESULTS
wafer biaxial modulus: 124.0 GPa
stress-thickness products: 120.0, -120.0 N/m
curvature, lower film only, thin-film law: 0.016130 1/m
curvature, lower film only, laminate: 0.016089 1/m
radius of curvature, lower film only: 62.2 m
bow, lower film only: 20.11 um
curvature, both films, laminate: -1.3388e-05 1/m
curvature, both films, remainder formula: -1.3442e-05 1/m
bow, both films: -16.73 nm
bow, layer order swapped: 16.73 nm
bow change on adding upper film: -20.13 um
final film stresses: 300.001, -1199.998 MPa
final film stresses: 0.00187, -0.00749 eV/A^3
film elastic strains: 0.200, -0.300 percent
wafer stress under the films: 0.497 kPa
upper stress for exact flatness: -1199.000 MPa
film energies: 0.240, 0.360 J/m^2
stress factor 0.0: bow 0.00 nm, energy 0.000 J/m^2
stress factor 0.5: bow -8.37 nm, energy 0.150 J/m^2
stress factor 1.0: bow -16.73 nm, energy 0.600 J/m^2
NEGLECTED OR DISTURBING EFFECTS
bow with upper film 1 percent thicker: -0.218 um
bow change on heating by 50 K: -5.18 um
film stresses after heating: 217.7, -1179.3 MPa
gravity sag, edge support, isotropic estimate: 7.25 um
lower-film bow / wafer thickness: 0.0335
FINITE-ELEMENT DISC (wafer thickness 1, films 0.08 and 0.02)
lower film stressed, K/K_ref laminate, disc: 1.00000, 1.00000
products cancel, K/K_ref laminate, disc: -0.10817, -0.10817
exact flatness, K/K_ref laminate, disc: 0.00000, 0.00000
disc film stresses, products cancel: 305.3, -1184.4 MPa
stress two wafer thicknesses from edge / interior: 1.0000, 1.0000
tests ok
```
